\section*{Levels of a ferroelectric cell with a finite number of domains}

\subsection*{Question}

A model PZT capacitor synapse consists of $N$ equal regions (domains), each of which switches as a whole. Before every write, all regions are reset to polarization $-P_r$. A write pulse then switches each region to $+P_r$ with the same probability $p$, independently of all other regions. The choice of pulse sets $p$ to any value from 0 to 1. The read-out returns the switched fraction $f=n/N$, where $n$ is the number of switched regions, and adds no noise of its own.

A set of $M$ levels is a set of switching probabilities $p_0<p_1<\dots<p_{M-1}$. Two neighbouring levels count as distinguishable if a boundary can be placed between them that lies at least $k$ standard deviations from the mean of either level, each level being measured with its own standard deviation. Here $k>0$ is fixed by the designer.

\begin{itemize}
\item[(a)] Find the mean and the standard deviation of $f$. \hfill [3]
\item[(b)] Show that the condition on two neighbouring levels depends on the difference of their angles $\theta=\arcsin\sqrt p$ alone. \hfill [6]
\item[(c)] Find the largest $M$, a set of levels that attains it, and the number of regions needed for a given $M$. \hfill [5]
\item[(d)] Derive the form for large $\sqrt N/k$ and bound its error. \hfill [4]
\item[(e)] Place the boundaries and bound the probability of a wrong reading. \hfill [4]
\item[(f)] Compare with levels equally spaced in $p$. \hfill [4]
\item[(g)] Evaluate the results for $N=10000$ and $k=3$. \hfill [4]
\end{itemize}

\subsection*{Solution (a): write noise}

Let $x_i=1$ if region $i$ switches and $x_i=0$ if it does not. Then $n=\sum_i x_i$. Since $x_i^2=x_i$, the mean and the variance of one term are
\begin{equation}
\langle x_i\rangle=p,\qquad \langle x_i^2\rangle-\langle x_i\rangle^2=p-p^2=p(1-p).
\end{equation}
Means add, and the variances of independent terms add as well. The sum over $N$ regions therefore has mean $Np$ and variance $Np(1-p)$. Division by $N$ divides the mean by $N$ and the variance by $N^2$, so that
\begin{equation}
\langle f\rangle=p,\qquad \sigma(p)=\sqrt{\frac{p(1-p)}{N}} .
\label{sigma}
\end{equation}
The noise vanishes at $p=0$ and $p=1$, where the outcome of the write is certain, and it is largest at $p=1/2$.

The fraction $f$ also fixes the electrical signal. If the capacitor has area $A$, each switched region changes the polarization charge by $2P_rA/N$, and the switched charge is
\begin{equation}
Q=\frac{2P_rA}{N}\,n=2P_rA\,f .
\end{equation}
Mean and standard deviation of $Q$ both carry the factor $2P_rA$. This factor cancels when a distance between levels is expressed in standard deviations, so the number of levels depends on neither $P_r$ nor $A$.

\subsection*{Solution (b): the condition in terms of angles}

Take two neighbouring levels $p<p'$ with standard deviations $\sigma$ and $\sigma'$. A boundary $b$ meets the requirement if
\begin{equation}
p+k\sigma\le b\le p'-k\sigma' .
\end{equation}
Such a $b$ exists if and only if the left end of this interval does not exceed the right end, that is, if
\begin{equation}
p'-p\ge k(\sigma+\sigma').
\label{gap}
\end{equation}

Now set $p=\sin^2\theta$ and $p'=\sin^2\theta'$ with angles between 0 and $\pi/2$. On this range $\sin^2\theta$ increases with $\theta$, so each level has one angle and $\theta<\theta'$. Both sine and cosine are non-negative there, and equation (\ref{sigma}) becomes
\begin{equation}
\sigma=\frac{\sin\theta\cos\theta}{\sqrt N}=\frac{\sin 2\theta}{2\sqrt N}.
\end{equation}

For the left side of condition (\ref{gap}), use $\sin^2\theta=(1-\cos2\theta)/2$ and the formula for a difference of cosines:
\begin{equation}
p'-p=\frac{\cos2\theta-\cos2\theta'}{2}=\sin(\theta'+\theta)\,\sin(\theta'-\theta).
\label{difference}
\end{equation}
For the right side, use the formula for a sum of sines:
\begin{equation}
\sigma+\sigma'=\frac{\sin2\theta+\sin2\theta'}{2\sqrt N}
=\frac{\sin(\theta'+\theta)\,\cos(\theta'-\theta)}{\sqrt N}.
\label{sum}
\end{equation}

Because $0\le\theta<\theta'\le\pi/2$, the sum $\theta+\theta'$ lies strictly between 0 and $\pi$. The common factor $\sin(\theta'+\theta)$ is thus positive and may be divided out. With $d=\theta'-\theta$, condition (\ref{gap}) reads
\begin{equation}
\sin d\ge\frac{k}{\sqrt N}\cos d .
\end{equation}
For $d<\pi/2$ the cosine is positive, and division by it gives $\tan d\ge k/\sqrt N$. For $d=\pi/2$ the condition is $1\ge0$, which holds. Since the tangent increases from 0 without bound on this interval, both cases are contained in
\begin{equation}
\theta'-\theta\ge\delta,\qquad \delta=\arctan\frac{k}{\sqrt N}.
\label{delta}
\end{equation}
The sum of the angles has dropped out, so the same minimum angular distance applies everywhere between $p=0$ and $p=1$. No approximation of the binomial distribution has been used, because the criterion contains its mean and standard deviation alone.

\subsection*{Solution (c): the largest number of levels}

\textbf{Upper bound.} Let $M$ levels satisfy the condition. Their $M-1$ angular gaps are each at least $\delta$, and together they fit into the interval from 0 to $\pi/2$:
\begin{equation}
(M-1)\,\delta\le\theta_{M-1}-\theta_0\le\frac{\pi}{2}.
\end{equation}
As $M-1$ is an integer, it cannot exceed the integer part of $\pi/(2\delta)$.

\textbf{Attainment.} Take $M-1$ equal to that integer part. It is at least 1, because $\delta<\pi/2$. Place the levels at equal angular distances $\Delta$ from one end of the range to the other:
\begin{equation}
\theta_j=j\Delta,\qquad \Delta=\frac{\pi}{2(M-1)},\qquad p_j=\sin^2(j\Delta),\qquad j=0,\dots,M-1 .
\label{levels}
\end{equation}
From $M-1\le\pi/(2\delta)$ it follows that $\Delta\ge\delta$, so every neighbouring pair meets condition (\ref{delta}). The bound is reached, and
\begin{equation}
M=1+\left\lfloor\frac{\pi}{2\arctan(k/\sqrt N)}\right\rfloor .
\label{M}
\end{equation}
The levels are equally spaced in $\arcsin\sqrt p$, with the first at $p=0$ and the last at $p=1$.

\textbf{Regions needed.} For a prescribed $M\ge3$ the requirement is $\Delta\ge\delta$. Taking the tangent of both sides preserves the order and gives $\tan\Delta\ge k/\sqrt N$, or
\begin{equation}
N\ge k^2\cot^2\frac{\pi}{2(M-1)} .
\label{need}
\end{equation}

\subsection*{Solution (d): large $\sqrt N/k$}

Write $x=k/\sqrt N$. For $x>0$ the arctangent satisfies
\begin{equation}
\frac{3x}{3+x^2}<\arctan x<x .
\label{bounds}
\end{equation}
The right inequality holds because both sides vanish at $x=0$ and the derivative $1/(1+x^2)$ is smaller than 1 for $x>0$. For the left inequality, consider the difference of its two sides. It vanishes at $x=0$, and its derivative is
\begin{equation}
\frac{1}{1+x^2}-\frac{9-3x^2}{(3+x^2)^2}=\frac{4x^4}{(1+x^2)(3+x^2)^2}>0 .
\end{equation}
Taking reciprocals in (\ref{bounds}) gives $1/x<1/\arctan x<1/x+x/3$. Multiplication by $\pi/2$ leads to
\begin{equation}
0<\frac{\pi}{2\arctan(k/\sqrt N)}-\frac{\pi\sqrt N}{2k}<\frac{\pi k}{6\sqrt N}.
\label{error}
\end{equation}
The right-hand bound tends to zero as $\sqrt N/k$ grows. Before rounding down to an integer, the number of levels is therefore
\begin{equation}
M\simeq1+\frac{\pi\sqrt N}{2k}.
\label{approx}
\end{equation}
Rounding (\ref{approx}) down gives the same integer as (\ref{M}) whenever the fractional part of $\pi\sqrt N/(2k)$ is at most $1-\pi k/(6\sqrt N)$, since no integer is then crossed.

The leading term can be checked by counting levels along the $p$ axis. When the spacing is small, neighbouring standard deviations become equal at any fixed $p$ between 0 and 1, and condition (\ref{gap}) allows one level per interval $2k\sigma(p)$. Integration of this density gives
\begin{equation}
\int_0^1\frac{dp}{2k\,\sigma(p)}=\frac{\sqrt N}{2k}\int_0^1\frac{dp}{\sqrt{p(1-p)}}=\frac{\pi\sqrt N}{2k},
\end{equation}
where $p=\sin^2\theta$ turns the last integral into $\int_0^{\pi/2}2\,d\theta=\pi$.

\subsection*{Solution (e): boundaries and wrong readings}

Let $M\ge3$, so that $\Delta<\pi/2$. Dividing (\ref{difference}) by (\ref{sum}) for neighbouring levels of the set (\ref{levels}) gives the same ratio for every pair:
\begin{equation}
\frac{p_{j+1}-p_j}{\sigma_j+\sigma_{j+1}}=\sqrt N\tan\Delta\equiv k' ,\qquad k'\ge k .
\label{kprime}
\end{equation}
Here $k'$ is the margin that remains after the levels have been spread over the full range. The boundary that lies $k'$ standard deviations from both neighbours is
\begin{equation}
b_j=p_j+k'\sigma_j=\sin^2\theta_j+\tan\Delta\,\sin\theta_j\cos\theta_j
=\frac{\sin\theta_j\,\sin\theta_{j+1}}{\cos\Delta}.
\end{equation}
The last step puts the terms over $\cos\Delta$ and uses $\sin\theta_j\cos\Delta+\cos\theta_j\sin\Delta=\sin\theta_{j+1}$.

The first boundary is $b_0=0$. The last is $b_{M-2}=1$, because $\sin\theta_{M-2}=\cos\Delta$ and $\sin\theta_{M-1}=1$. The reading rule is therefore as follows: $f=0$ means level 0, $f=1$ means level $M-1$, and any other $f$ means the level $j$ with $b_{j-1}<f\le b_j$. The two end levels have no write noise and are read correctly with certainty.

A wrong reading of an inner level requires a deviation of at least $k'\sigma_j$ from its mean. Chebyshev's inequality, which holds for every distribution of finite variance, then gives
\begin{equation}
P(\text{wrong reading})\le\frac{1}{k'^2}.
\label{cheb}
\end{equation}
For confusion with an end level the probability itself follows. Level 1 is read as level 0 if none of the $N$ regions switches:
\begin{equation}
P(1\to0)=(1-p_1)^N=\cos^{2N}\Delta=\left(1+\frac{k'^2}{N}\right)^{-N}.
\label{end}
\end{equation}
By the symmetry $p\to1-p$, level $M-2$ is read as level $M-1$ with the same probability.

\subsection*{Solution (f): equal steps in $p$}

Let $M'$ levels run from $p=0$ to $p=1$ in equal steps $s=1/(M'-1)$, and let $k\le\sqrt N$, so that $\delta\le\pi/4$. Condition (\ref{gap}) is hardest to meet where $\sigma(p)+\sigma(p+s)$ is largest. This sum is a concave function of $p$ and symmetric about $p=(1-s)/2$. The critical pair is thus the one nearest the centre of the range, and there are two cases.

If $M'$ is even, the critical pair lies symmetrically about $p=1/2$. Its angles add up to $\pi/2$, and (\ref{difference}) gives $s=\sin d$. The condition $d\ge\delta$ becomes $s\ge\sin\delta$.

If $M'$ is odd, one level lies at $p=1/2$, where $\theta=\pi/4$. The next one lies at $\theta'=\pi/4+d$, and (\ref{difference}) gives $s=\sin(\pi/2+d)\sin d=\sin d\cos d$. This expression increases with $d$ up to $d=\pi/4$, so the condition becomes $s\ge\sin\delta\cos\delta$.

The odd case is the less strict one. Hence every $M'$ with $M'-1\le1/\sin\delta$ is allowed, and none with $M'-1>1/(\sin\delta\cos\delta)$. With $\tan\delta=k/\sqrt N$ this means
\begin{equation}
\left\lfloor\frac{\sqrt{N+k^2}}{k}\right\rfloor\le M'_{\max}-1\le\left\lfloor\frac{N+k^2}{k\sqrt N}\right\rfloor .
\label{linear}
\end{equation}
Both limits approach $\sqrt N/k$ in ratio as $\sqrt N/k$ grows. Comparison with (\ref{approx}) shows that the number of steps, $M-1$, is larger by a factor that tends to $\pi/2$ when the levels are spaced equally in angle. The gain comes from the ends of the range, where the write noise is small and equal steps in $p$ are wider than they need to be.

\subsection*{Solution (g): numerical illustration}

The model PZT synapse has $N=10000$ independent regions, and $k=3$ standard deviations are kept on either side of each boundary. The minimum angular distance (\ref{delta}) is $\delta=0.02999$ rad. The large-$\sqrt N/k$ form (\ref{approx}) gives
\begin{equation}
1+\frac{\pi\sqrt{10000}}{2\times 3}=53.36,
\end{equation}
and the expression in (\ref{M}) before rounding gives 53.38. Both round down to
\begin{equation}
M=53.
\end{equation}

As a check, (\ref{need}) requires at least 9858 regions for 53 levels and at least 10241 regions for one level more. The given number lies between the two.

The levels are written with $p_j=\sin^2(j\Delta)$ and $\Delta=0.03021$ rad. Measured in the mean number of switched regions, the step from level 0 to level 1 is 9.12 regions, and the step next to $p=1/2$ is 302 regions. The margin (\ref{kprime}) is $k'=3.02$. Inequality (\ref{cheb}) then limits the probability of a wrong reading to at most 11.0\,\% for any inner level, and by (\ref{end}) level 1 is mistaken for level 0 in one write out of 9195.

With equal steps in $p$, both limits in (\ref{linear}) give the same integer, and the cell holds 34 levels. Equal spacing in $\arcsin\sqrt p$ raises this to 53 levels with the same regions and the same criterion.